# Polarizability from Imaginary-Time Green's Functions: Cosine Transform and Adler-Wiser Sum

## A dimer with one transition

Take two sites with energies $+m$ and $-m$, joined by a hopping $-t$, and two electrons of opposite spin. Each spin has the Hamiltonian

$$h=\begin{pmatrix} m&-t\\-t&-m\end{pmatrix},\qquad \text{levels } \pm E,\quad E=\sqrt{m^2+t^2}.$$

With $\cos2\theta=m/E$ and $\sin2\theta=t/E$, the empty orbital is $\psi_a=(\cos\theta,-\sin\theta)$ and the filled one is $\psi_i=(\sin\theta,\cos\theta)$. Their product on the two sites is $\rho=\tfrac12\sin2\theta\,(1,-1)$, so mixing a small real amount of the empty orbital into the filled one shifts charge between the sites, in proportion to $\rho$.

Put the chemical potential at zero and set $\hbar=1$, so that imaginary time is measured in 1/eV. For $\tau>0$, an added electron propagates in the empty orbital and a hole in the filled one:

$$G(1,1;\tau)=-\cos^2\theta\,e^{-E\tau},\qquad G(1,1;-\tau)=\sin^2\theta\,e^{-E\tau}.$$

The signs follow from the definition given below. Multiply the two factors and count both spins:

$$\chi_0(1,1;\tau)=2G(1,1;\tau)G(1,1;-\tau)=-\frac{t^2}{2E^2}e^{-2E\tau}.$$

The two decay rates have added up to the transition energy $2E$. The integral needed to reach imaginary frequency is

$$2\int_0^\infty\cos(\omega\tau)e^{-x\tau}d\tau=2\,\mathrm{Re}\frac1{x-i\omega}=\frac{2x}{x^2+\omega^2}\equiv K_\omega(x).$$

With $x=2E$ it gives

$$\chi_0(1,1;i\omega)=-\frac{2t^2}{E(4E^2+\omega^2)}.$$

The static limit can be confirmed without Green's functions. The filled orbital puts $n_1=2\sin^2\theta=1-m/E$ electrons on site 1. A potential $v$ on that site shifts both levels by $v/2$ and changes $m$ to $m+v/2$. Hence $dn_1/dv=-\tfrac12\,d(m/E)/dm=-t^2/(2E^3)$, in agreement with the formula at $\omega=0$.

## The product for many orbitals

Consider independent electrons at zero temperature with orbitals $\psi_n(r)$, levels $\varepsilon_n$, and $\mu$ inside a gap. Labels $i$ and $a$ denote filled and empty orbitals. For one spin define

$$G(r,r';\tau)=-\langle T c_r(\tau)c_{r'}^\dagger(0)\rangle ,\qquad \chi_0(r,r';\tau)=-\langle T\delta n_r(\tau)\delta n_{r'}(0)\rangle,$$

where $n_r$ is summed over spin and $\delta n=n-\langle n\rangle$. For $\tau>0$ only empty orbitals accept an electron. For negative times, time ordering exchanges two fermion operators, which reverses the sign, and only filled orbitals contribute:

$$G(r,r';\tau)=-\sum_a\psi_a(r)\psi_a^*(r')e^{-(\varepsilon_a-\mu)\tau},$$

$$G(r',r;-\tau)=\sum_i\psi_i(r')\psi_i^*(r)e^{-(\mu-\varepsilon_i)\tau}.$$

For independent electrons, Wick's theorem splits the density correlator into pair averages. Subtracting $\langle n\rangle$ removes the pairing within each density. In the remaining pairing one contraction is nested inside the other, so its sign is positive:

$$\langle\delta n_r(\tau)\delta n_{r'}(0)\rangle=2\,\langle c_r^\dagger(\tau)c_{r'}(0)\rangle\,\langle c_r(\tau)c_{r'}^\dagger(0)\rangle .$$

The factor 2 counts spins, since unlike spins do not contract. By time translation the first average is $G(r',r;-\tau)$; the second is $-G(r,r';\tau)$. With the minus sign in the definition of $\chi_0$,

$$\boxed{\chi_0(r,r';\tau)=2\,G(r,r';\tau)\,G(r',r;-\tau)}\qquad(\tau>0).$$

This is an elementwise product, not a matrix product, and the second factor carries exchanged indices. The index order matters when orbitals are complex. It was tested on four orbitals with complex amplitudes and levels $-2,-1.5,1.5,3$ eV, by evaluating the correlators directly in the many-electron space at three times. The largest difference was $7\times10^{-16}$.

## From time to frequency

Insert the two sums. The chemical potential cancels, because $(\varepsilon_a-\mu)+(\mu-\varepsilon_i)=\varepsilon_a-\varepsilon_i\equiv\Delta_{ia}$:

$$\chi_0(r,r';\tau)=-2\sum_{ia}A_{ia}(r,r')e^{-\Delta_{ia}\tau},\qquad A_{ia}(r,r')=f_{ia}(r)f_{ia}^*(r'),$$

with $f_{ia}=\psi_i^*\psi_a$. The Fourier transform runs over both signs of time. Time ordering gives $\chi_0(r,r';-\tau)=\chi_0(r',r;\tau)$, and $A_{ia}(r',r)=A_{ia}^*(r,r')$. The two half-lines therefore contribute

$$\chi_0(i\omega)=-2\sum_{ia}\left[\frac{A_{ia}}{\Delta_{ia}-i\omega}+\frac{A_{ia}^*}{\Delta_{ia}+i\omega}\right]
=-2\sum_{ia}\frac{2\Delta_{ia}\,\mathrm{Re}A_{ia}-2\omega\,\mathrm{Im}A_{ia}}{\Delta_{ia}^2+\omega^2}.$$

If the orbitals can be chosen real, as for a real symmetric Hamiltonian, $\mathrm{Im}A_{ia}=0$. With $\rho_{ia}=\psi_i\psi_a$,

$$\boxed{\chi_0(r,r';i\omega)=2\int_0^\infty\cos(\omega\tau)\chi_0(r,r';\tau)d\tau=-2\sum_{ia}\rho_{ia}(r)\rho_{ia}(r')K_\omega(\Delta_{ia})}$$

The right side is the Adler-Wiser sum. Without time-reversal symmetry, the cosine transform of $\tfrac12[\chi_0(\tau)+\chi_0(\tau)^T]$ gives the symmetric part alone; the antisymmetric part needs a sine transform. For the four complex orbitals, counted with one spin and at $\omega=3$ eV, the missing part reaches 0.0032 1/eV, which is 4% of the largest matrix element.

Charge conservation survives every step. Summing over $r'$ gives $\sum_{r'}\psi_a^*(r')\psi_i(r')=0$, so each row of $\chi_0(\tau)$ sums to zero. Any weighted sum over times inherits this property, however coarse the time grid.

## One scalar error controls the matrix

A numerical transform replaces the integral by

$$\chi_{\rm rule}(i\omega)=\sum_jw_j(\omega)\chi_0(\tau_j).$$

Every transition contributes one exponential, so the rule is accurate if

$$\sum_jw_j(\omega)e^{-x\tau_j}=K_\omega(x)+\eta_\omega(x)$$

has a small error $\eta_\omega$ for all $x$ between the smallest and largest transition energies. Let $|\eta_\omega(x)|\le\delta K_\omega(x)$ on that range. For any real vector $u$,

$$u^T(\chi_{\rm rule}-\chi_0)u=-2\sum_{ia}(u\cdot\rho_{ia})^2\eta_\omega(\Delta_{ia}).$$

The squares are nonnegative, so the magnitude of the right side is at most $2\delta\sum_{ia}(u\cdot\rho_{ia})^2K_\omega(\Delta_{ia})=\delta\,u^T(-\chi_0)u$. Since $u$ is arbitrary,

$$-\delta(-\chi_0)\le\chi_{\rm rule}-\chi_0\le\delta(-\chi_0)$$

as a matrix inequality. A diagonal element thus has relative error at most $\delta$. For an off-diagonal element the Cauchy-Schwarz inequality gives an absolute error of at most $\delta\sqrt{\chi_0(r,r)\chi_0(r',r')}$; if the element itself is small, its relative error can exceed $\delta$.

The bound carries over to the screening used in GW. Let $v$ be a positive semidefinite Coulomb matrix and $\tilde\epsilon=1-v^{1/2}\chi_0v^{1/2}$. Multiplying the inequality by $v^{1/2}$ on both sides preserves it, so $\tilde\epsilon_{\rm rule}$ differs from $\tilde\epsilon$ by at most $\delta(\tilde\epsilon-1)\le\delta\tilde\epsilon$. Therefore $(1-\delta)\tilde\epsilon\le\tilde\epsilon_{\rm rule}\le(1+\delta)\tilde\epsilon$, and for $\delta<1$ inversion reverses the order:

$$\frac{\tilde\epsilon^{-1}}{1+\delta}\le\tilde\epsilon_{\rm rule}^{-1}\le\frac{\tilde\epsilon^{-1}}{1-\delta}.$$

**Plain quadrature.** Cut the integral at $T$ and use $w_j=2\cos(\omega\tau_j)\Delta\tau_j$, where $\Delta\tau_j$ is the quadrature weight. The neglected tail is at most $2e^{-xT}/x$. Relative to $K_\omega(x)$ this is $(1+\omega^2/x^2)e^{-xT}$. For $x=3$ eV, $\omega=20$ eV and $T=12$ 1/eV it is about $10^{-14}$.

**Fitted weights.** Choose a few times in geometric progression and find $w_j(\omega)$ by least squares, minimizing the relative error of $K_\omega$ over sampled $x$. The times are shared by all frequencies; the weights are not. Here the first and last times were chosen by a coarse scan, so the grids are good but not optimal. The fitted weights replace the factor $2\cos(\omega\tau_j)\Delta\tau_j$.

The algorithm is then:

1. Find the smallest and largest transition energies, and fit times and weights to that range.
2. At each $\tau_j$, build the two Green's functions and multiply them elementwise.
3. Add $w_j(\omega)\chi_0(\tau_j)$ to the result for each frequency.

## A lattice that can be solved another way

Now place the two site energies on a periodic square checkerboard of $N$ sites, with nearest-neighbour hopping $-t$ and half filling. A plane wave $k$ has hopping energy $\varepsilon_k=-2t(\cos k_x+\cos k_y)$. The alternating potential couples it to $k+(\pi,\pi)$, whose hopping energy is $-\varepsilon_k$. In this pair of waves

$$h_k=\begin{pmatrix}\varepsilon_k&m\\m&-\varepsilon_k\end{pmatrix},\qquad E_k=\sqrt{\varepsilon_k^2+m^2}.$$

The projectors on the empty and filled bands are $\tfrac12(1\pm h_k/E_k)$. A density wave of wavevector $Q$ takes a filled state at $k$ to an empty state at $k+Q$. Write $\varepsilon,E$ for $k$ and $\varepsilon',E'$ for $k+Q$. Since $\mathrm{Tr}\,h_kh_{k+Q}=2(\varepsilon\varepsilon'+m^2)$, the squared matrix element is

$$\mathrm{Tr}\left[\tfrac12\Big(1+\frac{h_{k+Q}}{E'}\Big)\tfrac12\Big(1-\frac{h_k}{E}\Big)\right]=\frac12\left[1-\frac{m^2+\varepsilon\varepsilon'}{EE'}\right].$$

Filled states are labelled by half of the $k$ points. The summand is unchanged when $k$ shifts by $(\pi,\pi)$, so the sum over that half is half the sum over all $k$. With $\Delta=E+E'$, the factors $2\cdot\tfrac12\cdot\tfrac12\cdot2$ combine to one:

$$\chi_0(Q,Q;i\omega)=-\frac1N\sum_k\frac{\Delta}{\Delta^2+\omega^2}\left[1-\frac{m^2+\varepsilon\varepsilon'}{EE'}\right].$$

At $Q=0$ the bracket vanishes, because a uniform potential moves no charge. More generally it vanishes when $\varepsilon=\varepsilon'$. The gap transition has $\varepsilon=\varepsilon'=0$ and is therefore dark: its filled states live on the low-energy sites and its empty states on the high-energy sites, so their product is zero at every site.

The example has $6\times6$ sites, $t=1$ eV and $m=1.5$ eV. Transition energies run from 3.00 to 8.54 eV. On this mesh the smallest nonzero $|\varepsilon_k|$ is 1 eV, so the slowest visible decay should have the rate $1.5+\sqrt{1.5^2+1^2}=3.303$ eV. The late-time slope of $-\ln|\chi_0(0,0;\tau)|$ gives the same value. The gap is thus a lower bound on the decay rate, and a safe lower end for the fit, but not the rate itself. On finer meshes $|\varepsilon_k|$ can approach zero and the visible threshold approaches the gap, with vanishing weight.

## Following one matrix element

Let site 0 have energy $+m$, and let site 1 be a neighbour with energy $-m$. At $\tau=0.2$ 1/eV the Green's functions give

$$\chi_0(0,0)=2(-0.553738)(0.079043)=-0.08754,$$

$$\chi_0(0,1)=2(0.086878)(0.086878)=0.01510.$$

For $\omega=5$ eV the six-point rule adds, in 1/eV,

$$0.331851-0.536049+0.204035-0.061841+0.014231-0.000094=-0.047867.$$

With unrounded terms the sum is $-0.04786582$; the Adler-Wiser value is $-0.04786587$. The relative error is about $10^{-6}$, within the scalar bound of $1.3\times10^{-5}$ for this frequency. The terms largely cancel: their magnitudes add up to 1.148, which is 24 times the result. For this element and frequency, a relative error in the input $\chi_0(\tau_j)$ can therefore grow by up to a factor of 24. At other frequencies the factor can be several times larger, which matters if the Green's functions are stored in low precision.

With 240 Gauss-Legendre times up to 12 1/eV, the cosine transform and the pair sum agree within $8\times10^{-15}$ 1/eV for all elements at $\omega=0,2,5,10$ and 20 eV. The Bloch formula agrees within $1.3\times10^{-14}$ 1/eV at all 36 wavevectors. The static column for site 0 was also tested against the density change under a potential of $\pm0.001$ eV on that site; the difference is $3\times10^{-9}$ 1/eV.

The static values have a direct reading. Raising site 0 by 0.1 eV expels, to linear order, 0.0097 electrons. Its four equivalent neighbours together receive $4\times0.01698/0.09724=70\%$ of them, and the rest goes farther away. As $\omega$ grows, every term of the diagonal element shrinks, and for $\omega$ far above all transitions it falls as $1/\omega^2$. Between 10 and 20 eV the diagonal element drops by a factor of 3.3, not yet 4, because $\Delta_{ia}^2$ is not negligible beside $\omega^2$ at 10 eV: a single transition of 5 eV, for example, would give $(25+400)/(25+100)=3.4$.

## Grid size and operation count

The worst relative kernel errors over the five frequencies are:

| Rule | Points | Error |
|---|---:|---:|
| fitted | 4 | $1.2\times10^{-3}$ |
| fitted | 6 | $1.3\times10^{-5}$ |
| fitted | 8 | $5.8\times10^{-7}$ |
| plain | 16 | 15 |
| plain | 64 | $6.1\times10^{-6}$ |
| plain | 128 | $3.0\times10^{-12}$ |

The plain rules are Gauss-Legendre quadratures on the fixed interval up to 12 1/eV; neither the cutoff nor the spacing of the points was optimized. At $\omega=20$ eV the cosine completes 38 periods on that interval, which 16 points cannot resolve. The fitted weights need not follow the oscillation, since they reproduce only its integral against decaying exponentials in a known range. The matrix inequality was tested for all three fitted grids at all five frequencies and held.

The pair sum takes $N_{\rm occ}N_{\rm emp}N^2$ multiplications per frequency, here $18\cdot18\cdot36^2=419904$. The two Green's functions take $(N_{\rm occ}+N_{\rm emp})N^2=N^3$ per time, and their product $N^2$ more, here 47952. Six times cost 287712, and the transform to five frequencies adds $5\cdot6\cdot36^2=38880$. The total of about 0.33 million compares with 2.10 million for five pair sums. At fixed grid sizes and filling, the two costs grow as $N^3$ and $N^4$. Diagonalization is common to both and is not counted.

## What the model leaves out

The 3 eV gap, the 0.2 nm spacing and an electronic dielectric constant of 6 are rough values in the regime of TiO2, a wide-gap oxide whose valence states are mainly on oxygen and whose lowest empty states are mainly on titanium. The checkerboard keeps that charge-transfer character, but it has one orbital per site, equal numbers of both sites and two dimensions. Its valence band is 2.8 eV wide, roughly half that of the oxide. Its numbers are not predictions for TiO2.

The largest neglected effect estimated here is the attraction between the excited electron and its hole, which the GW polarizability omits. A static screened exchange of 2.0 eV on site (a chosen value) and 1.2 eV between neighbours (the Coulomb energy of two unit charges 0.2 nm apart, divided by the dielectric constant 6), with the unperturbed bands held fixed, changes the static $\chi_0(0,0)$ from $-0.097$ to $-0.125$ 1/eV, an increase in magnitude of 29%. This figure stays at 29% on cells up to $16\times16$ but depends on the chosen interaction: on-site values of 1 and 3 eV give 20% and 39%, and continuing the neighbour term as $1/r$ to all sites gives 35%. Agreement to many digits with the Adler-Wiser sum therefore verifies the algorithm, not the physical approximation.

The other changes tried here are smaller. At $Q=(\pi/0.2\ \mathrm{nm},0)$, lowering the gap by 0.1 eV through the site energies, which also changes the orbitals, strengthens the static response by 4%. Lowering it by 0.6 eV in the same way gives 28%, close to the 35% that the attraction gives at this same $Q$, so the starting band structure matters. Replacing the $6\times6$ mesh by $240\times240$ changes the response at this $Q$ by 1%. Other quantities move more: on a $24\times24$ mesh the response at two thirds of this $Q$ grows by 4%, and the static $\chi_0(0,0)$ goes from $-0.097$ to $-0.099$ 1/eV. Thermal carriers at 300 K are negligible, since their density carries the Boltzmann factor $e^{-E_g/(2k_BT)}\approx6\times10^{-26}$ for the gap $E_g=3$ eV. This holds for the undoped crystal; donors such as oxygen vacancies can supply carriers, and then the assumption of a gap around $\mu$ fails. Without that gap the ratio of largest to smallest transition energy has no useful bound, and the zero-temperature fit used here loses its guarantee. At finite temperature imaginary time runs only up to $1/(k_BT)$, and short grids can again be fitted, but to a thermal kernel that is not derived here.

Even with a gap, a real calculation includes high empty states. If transitions extend to 300 eV, and frequencies of 100 and 300 eV are added to the list, the fitted error is $5.9\times10^{-3}$ with 8 points, $3.9\times10^{-4}$ with 12 and $2.2\times10^{-5}$ with 16. The grid must be chosen for the transition range of the actual basis, not for the gap alone.

## Values computed for the example and the checks

```
lattice 6x6, sites 36, filled 18, empty 18 (per spin)
hopping 1.00 eV, site energies +-1.50 eV, spacing 0.20 nm
smallest, largest transition: 3.0000, 8.5440 eV
largest pair density of the gap transition: 3.0e-16
smallest transition with pair density: 3.30278 eV
late decay rate of chi(0,0;tau): 3.30279 eV
site 0: energy +m (cation); site 1: its neighbour, -m (anion)
at tau = 0.20 1/eV:
 G(0,0;tau) -0.553738, G(0,0;-tau) 0.079043, chi(0,0) -0.087538
 G(0,1;tau) 0.086878, G(1,0;-tau) 0.086878, chi(0,1) 0.015096
w (eV); chi(0,0) cosine, pair sum; chi(0,1) cosine, pair sum (1/eV)
   0.0 -0.09724245 -0.09724245 0.01698194 0.01698194
   2.0 -0.08272335 -0.08272335 0.01519077 0.01519077
   5.0 -0.04786587 -0.04786587 0.00994402 0.00994402
  10.0 -0.01973528 -0.01973528 0.00455612 0.00455612
  20.0 -0.00595704 -0.00595704 0.00145294 0.00145294
dense grid: 240 times up to 12.0 1/eV
largest cosine - pair sum difference: 7.6e-15 1/eV
largest row sum of chi: 1.8e-16 1/eV
largest difference from Bloch formula: 1.3e-14 1/eV
static chi - finite field difference: 3.3e-09 1/eV
Fock-space check, largest difference: 7.4e-16
complex orbitals, w = 3.0 eV: largest element 0.0809 1/eV
 part missed by cosine transform: 0.00321 1/eV
six-point rule at w = 5.0 eV:
 tau (1/eV), weight (1/eV), chi(0,0;tau), weight*chi (1/eV)
 0.005852 -1.399806 -0.23706951 0.33185129
 0.017600 2.404589 -0.22292756 -0.53604912
 0.052935 -1.100168 -0.18545800 0.20403491
 0.159204 0.575006 -0.10754765 -0.06184050
 0.478819 -0.634034 -0.02244580 0.01423140
 1.440080 0.280061 -0.00033493 -0.00009380
 sum -0.04786582, pair sum -0.04786587 1/eV
 scalar relative error bound at this w: 1.3e-05
worst relative kernel error over the five frequencies:
 fitted  4: 1.2e-03, 6: 1.3e-05, 8: 5.8e-07
 plain   16: 1.5e+01, 64: 6.1e-06, 128: 3.0e-12
range to 300 eV, w to 300 eV, fitted 8: 5.9e-03, 12: 3.9e-04, 16: 2.2e-05
multiplications: pair sum 419904 per w, product 47952 per tau
screened interaction: on-site 2.00 eV, neighbour 1.200 eV (dielectric constant 6)
static chi(0,0) without, with electron-hole attraction: -0.09724, -0.12532 1/eV
 change 28.9 %
thermal factor exp(-gap/2kT) at 300 K: 6.3e-26
static chi(Q,Q), Q = (pi/spacing, 0) = 15.71 1/nm:
 mesh 6: -0.111050, mesh 240: -0.109981 1/eV
 gap smaller by 0.1 eV: -0.115664 1/eV, change 4.15 %
```
